# Saturation field of a triangular moire antiferromagnet, with its first correction

## Two sites

Put two electrons of opposite spin on two sites. An electron hops with amplitude $-t$, and two electrons on one site cost the repulsion $U$. With the up operator written first, the four states are

$$
|a\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad
|b\rangle=c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad
|d_1\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad
|d_2\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle .
$$

In this ordering a hop produces no extra sign, so each of $|a\rangle,|b\rangle$ is connected to each of $|d_1\rangle,|d_2\rangle$ by $-t$. The combination $(|a\rangle-|b\rangle)/\sqrt2$ therefore cannot hop: its two amplitudes cancel. It is a triplet state, with energy zero. The combination $(|a\rangle+|b\rangle)/\sqrt2$ is the singlet, because exchanging the operators in $|b\rangle$ into site order gives a minus sign. It couples to $(|d_1\rangle+|d_2\rangle)/\sqrt2$ with amplitude $\tfrac12\cdot4(-t)=-2t$. The singlet energies follow from

$$
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E(E-U)=4t^2 .
$$

The lower root lies below the triplet by

$$
\frac{\sqrt{U^2+16t^2}-U}{2}
=\frac{4t^2}{U}-\frac{16t^4}{U^3}+\dots ,
$$

where $\sqrt{1+x}=1+x/2-x^2/8+\dots$ was used with $x=16t^2/U^2$. The spin energy $J\,\mathbf S_1\cdot\mathbf S_2$ separates the same two levels by $J$, since $\mathbf S_1\cdot\mathbf S_2$ is $1/4$ in the triplet and $-3/4$ in the singlet. Hence $J=4t^2/U$ at leading order.

For $t=1$ meV and $U=50$ meV this gives $J=4/50=0.080$ meV. The full two-site splitting is 0.0799 meV.

## The lattice and the leading estimate

Now take a triangular lattice with one carrier per site, in the insulating regime $t\ll U$. At order $t^2$ the first hop leaves an empty site beside a doubly occupied one. The second hop must refill the empty site with either of the two electrons on that neighbour. Both hops use the same bond, so the two-site result applies to each bond. Apart from a constant,

$$
H=J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j-h\sum_iS_i^z,
\qquad h=g\mu_BB .
$$

Each bond is counted once. The effective factor $g$ is defined by the full splitting $h$ between the two spin-valley states, whose energies are $\pm h/2$. The exchange is isotropic, and the temperature is zero until stated otherwise.

Treat the spins first as classical vectors of length $S$. Every bond belongs to two triangles and every site to six. Assign half of each bond energy and one sixth of each site energy to a triangle with total spin $\mathbf M=\mathbf S_1+\mathbf S_2+\mathbf S_3$. Since $M^2=3S^2+2\sum\mathbf S_i\cdot\mathbf S_j$,

$$
E_\triangle=\frac J2\sum_{\text{3 bonds}}\mathbf S_i\cdot\mathbf S_j-\frac h6M_z
=\frac J4\left(M^2-3S^2\right)-\frac h6M_z .
$$

For a given length $M$ the energy is lowest when $\mathbf M$ points along the field. Setting the derivative with respect to $M$ to zero gives

$$
\frac{JM}{2}-\frac h6=0,\qquad M=\frac{h}{3J}.
$$

This holds as long as $M\le3S$. All triangles can reach this minimum together: colour the lattice with three sublattices so that each triangle has one site of each, and choose three vectors of length $S$ with the required sum. The sum of the triangle minima is thus the true classical minimum. The magnetisation relative to saturation is $M/3S=h/(9JS)$, and it reaches one at

$$
h_s=9JS=\frac{18t^2}{U}\quad(S=\tfrac12),\qquad
B_s=\frac{18t^2}{Ug\mu_B}.
$$

With $g=10$ the splitting is 0.5788 meV per tesla, so

$$
h_s=\frac{18}{50}\ \text{meV}=0.360\ \text{meV},\qquad
B_s=\frac{0.360}{0.5788}\ \text{T}=0.62\ \text{T}.
$$

The classical isotropic model therefore saturates below one tesla. With $U$ and $g$ fixed, the field grows as $t^2$ and reaches 1 T at $t=1.27$ meV, so a 27% increase in hopping uses up the margin.

A direct numerical minimisation for 36 classical spins tested the magnetisation law. At $B/B_s=0.50$, 0.95 and 1.02 it gave relative magnetisations 0.500, 0.950 and 1.000.

## Quantum spins saturate at the same field

For spin one half, the triangle energy becomes an operator in which $M^2$ has the value $15/4$ for total spin $3/2$ and $3/4$ for total spin $1/2$. With $3S(S+1)=9/4$ in place of $3S^2$, the lowest energies in a field are

$$
E_{3/2}=\frac{3J}{8}-\frac h4,\qquad
E_{1/2}=-\frac{3J}{8}-\frac h{12}.
$$

The aligned state is lower when $h/6>3J/4$, that is, when $h>9J/2$. It then minimises every triangle at once and is the ground state of the lattice.

Below this field it is unstable. Flip one spin in the aligned state. Six bonds change from $J/4$ to $-J/4$, a gain of $3J$, and the transverse exchange moves the flip to each neighbour with amplitude $J/2$. A flip of wavevector $\mathbf q$ thus gains the exchange energy

$$
W_{\mathbf q}=3J-\frac J2\gamma_{\mathbf q},\qquad
\gamma_{\mathbf q}=2\sum_{j=1}^3\cos\mathbf q\cdot\boldsymbol\delta_j ,
$$

and pays $h$ to the field. The three bond vectors satisfy $\boldsymbol\delta_1+\boldsymbol\delta_2+\boldsymbol\delta_3=0$. Consequently

$$
3+\gamma_{\mathbf q}=\left|1+e^{i\mathbf q\cdot\boldsymbol\delta_1}+e^{-i\mathbf q\cdot\boldsymbol\delta_2}\right|^2\ge0 ,
$$

so $\gamma_{\mathbf q}\ge-3$. Equality holds at the zone corner, where $\mathbf q\cdot\boldsymbol\delta_j=2\pi/3$ up to multiples of $2\pi$. The largest gain is $9J/2$, the classical value. Quantum fluctuations do not shift the saturation field of this spin model. The linear magnetisation below it, however, was derived for classical spins alone.

## The first correction in $t/U$

The spin model is itself the leading term of an expansion. The next term follows from one flipped spin in the full Hubbard model.

Start from the lattice filled with up electrons. Its energy is zero: no site is doubly occupied, and the band energies sum to zero because hopping has no on-site part. A flip removes an up electron of wavevector $\mathbf k$ and adds a down electron of wavevector $\mathbf k+\mathbf q$. Its kinetic cost is

$$
\Delta_{\mathbf k}=\varepsilon(\mathbf k+\mathbf q)-\varepsilon(\mathbf k),\qquad
\varepsilon(\mathbf k)=-2t\sum_j\cos\mathbf k\cdot\boldsymbol\delta_j .
$$

The down electron pays $U$ unless it sits on the hole. This is a constant $U$ together with a contact attraction $-U$, which connects all $\mathbf k$ equally at fixed $\mathbf q$. Let $E=-W$ be the energy without the field, $\psi_{\mathbf k}$ the amplitude, and $\langle\dots\rangle$ the average over $\mathbf k$. Then

$$
(U+\Delta_{\mathbf k})\psi_{\mathbf k}-U\langle\psi\rangle=-W\psi_{\mathbf k}.
$$

Solving for $\psi_{\mathbf k}$, averaging, and dividing by $\langle\psi\rangle$ gives

$$
1=U\left\langle\frac1{U+W+\Delta_{\mathbf k}}\right\rangle .
$$

Write $x=U+W$ and $m_n=\langle\Delta^n\rangle$. The replacement $\mathbf k\to-\mathbf k-\mathbf q$ turns $\Delta$ into $-\Delta$, because $\varepsilon$ is even. All odd moments vanish. Expanding the fraction in $\Delta/x$ and multiplying by $x$,

$$
x=U\left(1+\frac{m_2}{x^2}+\frac{m_4}{x^4}+\dots\right).
$$

At leading order $W=m_2/U$. Substituting this back gives $x^{-2}=U^{-2}(1-2m_2/U^2+\dots)$, and therefore

$$
W=\frac{m_2}{U}+\frac{m_4-2m_2^2}{U^3}+O\!\left(\frac{t^6}{U^5}\right).
$$

To find the moments at the zone corner, put $z_j=e^{i\mathbf k\cdot\boldsymbol\delta_j}$ and $A=z_1+z_2+z_3$. There the shift by $\mathbf q$ multiplies each $z_j$ by $e^{2\pi i/3}$. Since $e^{2\pi i/3}-1=\sqrt3\,e^{5\pi i/6}$,

$$
\Delta=-2\sqrt3\,t\,X,\qquad X=\operatorname{Re}\left(e^{5\pi i/6}A\right).
$$

A product of powers of the $z_j$ has a nonzero average only when its three exponents are equal, because $z_1z_2z_3=1$. Its total degree must then be a multiple of three. In $X^2$ this removes $A^2$ and its conjugate, leaving

$$
\langle X^2\rangle=\tfrac14\cdot2\langle|A|^2\rangle=\tfrac32,\qquad
m_2=12t^2\cdot\tfrac32=18t^2 .
$$

In $X^4$ the terms $A^4$ and $A^3A^*$, of degree four and two, vanish with their conjugates. Six orderings of $|A|^4$ remain. Expanding $A^2$ gives three squares with coefficient 1 and three mixed products with coefficient 2, so $\langle|A|^4\rangle=3\cdot1+3\cdot4=15$. Thus

$$
\langle X^4\rangle=\frac{6\cdot15}{16}=\frac{45}{8},\qquad
m_4=144t^4\cdot\frac{45}{8}=810t^4 .
$$

Since $2m_2^2=648t^4$, the result is

$$
W=\frac{18t^2}{U}+\frac{162t^4}{U^3}+\dots
=\frac{18t^2}{U}\left(1+\frac{9t^2}{U^2}+\dots\right).
$$

For the example the correction is $162/50^3=0.0013$ meV, or 0.36% of the leading term. The sum is 0.3613 meV, in agreement with the numerical solution of the unexpanded equation. The corresponding field is 0.624 T. On a $24\times24$ mesh of wavevectors the largest gain was again at the zone corner.

The correction raises the field, although the two-site splitting is lowered at the same order. Processes that involve more than one bond outweigh the single-bond term here, so correcting $J$ from a single bond would give the wrong sign. This depends on the lattice: for a chain the same calculation gives a relative correction of $-4t^2/U^2$, equal to that of one bond.

This calculation locates the field below which one flip destabilises the polarised Hubbard state. Complete saturation cannot occur below it, but the calculation does not exclude a jump to another state at a higher field.

## A second case: spin-dependent hopping phases

In a moire layer the hopping can carry a phase $\phi$ of opposite sign for the two spin-valley states. Isotropic exchange requires the difference between the two hoppings to be absent or removable by redefining the phases of the site states. Take the field along the spin axis and

$$
\varepsilon_\uparrow=-2t\sum_j\cos(\mathbf k\cdot\boldsymbol\delta_j-\phi),\qquad
\varepsilon_\downarrow=-2t\sum_j\cos(\mathbf k\cdot\boldsymbol\delta_j+\phi).
$$

The pair equation keeps its form with $\Delta=\varepsilon_\downarrow(\mathbf k+\mathbf q)-\varepsilon_\uparrow(\mathbf k)$. Each squared band energy averages to $4t^2\cdot3/2=6t^2$. The average of the product of the two bands is $2t^2\sum_j\cos(\mathbf q\cdot\boldsymbol\delta_j+2\phi)$. At leading order, therefore,

$$
W=\frac{\langle\Delta^2\rangle}{U}
=J\left[3-\sum_j\cos(\mathbf q\cdot\boldsymbol\delta_j+2\phi)\right].
$$

For $\phi=0$ the corner gives $J(3+3/2)=9J/2$, as before. No sum of three cosines is below $-3$, so $W\le6J=24t^2/U$ at this order. The limit is reached at $\phi=30^\circ$: the corner supplies $120^\circ$ and $2\phi$ supplies $60^\circ$, making each cosine $-1$. All bonds then favour the same transverse order, and the frustration that lowered the field is gone.

The unexpanded equation, scanned from $0^\circ$ to $60^\circ$ in steps of $5^\circ$, has its largest one-flip field at $30^\circ$. That field is 0.83 T. With on-site repulsion alone, the estimate stays below one tesla throughout this scan.

## Neighbour repulsion and real moire layers

Add a repulsion $V\sum_{\langle ij\rangle}(n_i-1)(n_j-1)$ between neighbouring sites. A virtual hop leaves a doubly occupied site beside an empty one, for which the product is $-1$. The hop costs $U-V$ instead of $U$, and

$$
B_s\simeq\frac{18t^2}{(U-V)g\mu_B}.
$$

Aligned WSe$_2$/WS$_2$ is the relevant real setting. A period near 8 nm, hopping near 1 meV, repulsion of tens of meV and $g$ near 10 for a field perpendicular to the layer are rough typical values, not a fit to one device. The assumption of purely on-site repulsion is the weak one. For a period $a=8$ nm and a chosen dielectric constant $\epsilon_r=10$, the unscreened value is $V=e^2/(4\pi\epsilon_0\epsilon_ra)=18.0$ meV. The estimate rises to

$$
B_s\simeq0.622\ \text{T}\times\frac{50}{50-18}=0.97\ \text{T}.
$$

One tesla is reached at $V=18.9$ meV, so the remaining margin is smaller than the uncertainty of these inputs. The shape of the orbitals alone moves the estimate by more than this margin, in either direction. Gaussian charge densities wide enough to give $U=50$ meV at the same $\epsilon_r$ have $V=20.7$ meV instead of the point-charge value, which would give 1.06 T from superexchange alone. These Gaussians overlap strongly, however (neighbouring orbitals by 0.29), while the Hubbard parameters belong to orthogonal orbitals. Made orthogonal on the lattice, the same orbitals have $U=56$ meV and $V=19.9$ meV, and the estimate is 0.86 T.

These estimates presuppose one carrier per site. A repulsion between nearest neighbours alone would not preserve that state at $V=18$ meV. A three-sublattice pattern with two, one and zero carriers costs $U-3V$ per three sites, which is negative for $V>U/3=16.7$ meV. The long-range tail of the Coulomb repulsion removes this instability: with the full $1/r$ form the same pattern costs $U-1.54V=22$ meV. The tail leaves the leading hop cost at $U-V$, because the empty and doubly occupied sites created by the hop are neighbours. If the $30^\circ$ phase is also present, the leading estimate is 1.30 T. As a check on the hop cost alone, diagonalising the one-flip Hubbard problem on 36 sites with nearest-neighbour repulsion gave 0.975 T and 1.30 T for the two cases. The result below one tesla thus belongs to the stated isotropic model and is not a general property of such layers. Nearby gates reduce $V$, but they reduce $U$ more, because the image of a charge acts most strongly on the charge's own site. The difference $U-V$ therefore shrinks and the field rises. For a single metal gate 10 nm away and the same $\epsilon_r$, point charges give $U-V=31.5$ meV instead of 32 meV, and a field of 0.99 T. If the quoted 50 meV already means the net cost $U-V$, this correction must not be applied again. Direct ferromagnetic exchange of strength $J_F$ would replace $J$ by $J-J_F$ and lower the field. For wide orbitals it cannot be neglected: the Gaussians above, once made orthogonal, give $J_F$ of about 2 meV, far more than $J$, and the layer would be ferromagnetic. The estimates here therefore apply only to orbitals compact enough that $J_F\ll J$. For Gaussian densities with a standard deviation of 1.25 nm in each direction, $J_F$ is about 3% of $J$, but $U=50$ meV then requires $\epsilon_r\approx20$, which also lowers $V$ to about 9 meV. A hopping of 1 meV, however, goes with wider orbitals if the moire potential is smooth. For a triangular potential made of six equal plane waves, with period 8 nm and a carrier mass of 0.35 to 0.45 electron masses, the lowest-band orbitals with this hopping have $J_F$ from about 1.0 to 1.9 times $4t^2/(U-V)$ when $\epsilon_r$ is chosen to give $U=50$ meV. The repulsion from occupied sites also raises the hopping amplitude by a fifth or more, which enlarges the superexchange by nearly half or more and works against $J_F$. In such a potential the estimate does not settle even the sign of the total exchange. The fields above are therefore results for the Hubbard model, not predictions for an actual WSe$_2$/WS$_2$ layer.

The field also acts on the orbital motion. The flux phase through one triangle of area $\sqrt3a^2/4$ is $eB_s\sqrt3a^2/(4\hbar)=0.026$. On an isolated three-site Hubbard triangle it shifts the one-flip levels by $1.1\times10^{-4}$ meV. A flip on the lattice touches six triangles, so the contribution from loops around single triangles is at most six times this, or 0.18% of $h_s$.

## Temperature

A sharp saturation field exists at zero temperature. The exchange corresponds to $J/k_B=0.93$ K, so a cryostat at 1.6 K is already warmer than the exchange scale. Diagonalisation of the isotropic spin model on 12 sites gives 59% of the saturated magnetisation at $B_s$ and 85% at 1 T. The corresponding 9-site values differ by less than 0.001 in relative magnetisation. At 1.6 K, one tesla does not saturate this model.

Cooling restores the zero-temperature picture. At 1 T the lowest flip costs $0.579-0.360=0.219$ meV, which corresponds to about 2.5 K. At 0.1 K this is some 25 times the thermal energy, and the 9-site cluster is saturated to the six decimals shown in the numerical output. These figures are for $V=0$. With a nearest-neighbour repulsion of 18 meV the lowest flip at 1 T costs only 0.0145 meV, or 0.17 K. In the spin model with the correspondingly larger $J=4t^2/(U-V)$, where the leading-order flip cost is 0.016 meV, the magnetisation at 0.1 K is 95% of saturation on 9 sites, 97% on 18 and 99% on 36, so the small cluster overstates the thermal loss. In this model the magnetisation can thus come close to saturation even when the flip cost is not much larger than $k_BT$. The remaining loss becomes exponentially small only when $k_BT$ is well below the flip cost at the applied field; a temperature well below $J/k_B$ does not ensure this.

## Values computed for the example and the checks

```
hopping t = 1.0 meV
repulsion U = 50.0 meV
g-factor = 10.0
Bohr magneton = 0.057884 meV/T
Zeeman splitting per tesla = 0.5788 meV/T
exchange J = 4t^2/U = 0.0800 meV
J from two Hubbard sites = 0.07987 meV
J / k_B = 0.928 K
saturation splitting 9JS = 0.3600 meV
saturation field B_s = 0.6219 T
largest t for B_s = 1 T = 1.268 meV
classical m/m_sat at B/B_s = 0.50: 0.5000
classical m/m_sat at B/B_s = 0.95: 0.9500
classical m/m_sat at B/B_s = 1.02: 1.0000
quantum 9-site saturation splitting = 4.5000 J
one-flip Hubbard gain W = 0.361292 meV
fourth-order term 162t^4/U^3 = 0.001296 meV
one-flip Hubbard field = 0.6242 T
mesh shift of W, 12x12 to 24x24 = 7.1e-15 meV
worst scanned hopping phase = 30 deg
field at worst phase, V = 0: 0.8332 T
moire period = 8.0 nm
dielectric constant = 10.0
unscreened neighbour repulsion V = 18.00 meV
largest V for B_s = 1 T = 18.90 meV
field with V, formula = 0.9718 T
field with V, Hubbard 36 sites = 0.9750 T
field with V and 30 deg, formula = 1.2957 T
field with V and 30 deg, Hubbard = 1.3013 T
flux phase per triangle at B_s = 0.02619 rad
chiral shift on one triangle = 1.082e-04 meV
bound on relative flux shift = 0.180 %
cryostat temperature = 1.6 K
m/m_sat at B_s, 1.6 K, 9 sites = 0.5932
m/m_sat at B_s, 1.6 K, 12 sites = 0.5925
m/m_sat at 1 T, 1.6 K, 9 sites = 0.8477
m/m_sat at 1 T, 1.6 K, 12 sites = 0.8472
cluster shift at B_s = 0.0007
cluster shift at 1 T = 0.0005
m/m_sat at 1 T, 0.1 K, 9 sites = 1.000000
```
